# Why a freestanding MoS2 monolayer has no equilibrium stability region: a program that tests the result

```python
"""
Result under test: a freestanding MX2 monolayer (MoS2, WSe2, ...) has formation
energy H_mono = H_bulk + E_b, with E_b > 0 the interlayer binding energy.
 * Competitors M and X only: H_mono/2 <= mu_X <= 0, so the window is narrower
   than that of bulk MX2 by E_b/2.
 * Bulk MX2 also a competitor: the window is empty.
mu_M, mu_X: chemical potentials relative to the elements. Energies are in eV per
formula unit (f.u.) unless a name says otherwise. The inputs are rough typical
values in the regime of WSe2; the M2X3 phase is an invented test phase.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.special import gammaln, zeta

EV = const.e
KB = const.k / const.e                      # eV/K

# ---------------- rough inputs ----------------
H_bulk = -1.9                               # eV per f.u.
binding_area = 2.0                          # eV/nm^2
a_lat = 0.33                                # nm
T = 900.0                                   # K
area = np.sqrt(3) / 2 * a_lat**2            # nm^2 per f.u.
E_b = binding_area * area
H_mono = H_bulk + E_b

ELEMENTS = {"M": (1, 0, 0.0), "X": (0, 1, 0.0)}


def mixture(n_m, n_x, phases, caps=None):
    """Lowest-energy phase mixture at fixed numbers of M and X atoms."""
    caps = caps or {}
    names = list(phases)
    comp = np.array([phases[k][:2] for k in names], float).T
    cost = [phases[k][2] for k in names]
    res = linprog(cost, A_eq=comp, b_eq=[n_m, n_x],
                  bounds=[(0, caps.get(k)) for k in names], method="highs")
    assert res.status == 0
    return res.fun, dict(zip(names, res.x))


def mu_x_limits(phases):
    """One-sided derivatives of the minimum energy at composition MX2."""
    step = 0.01
    e_minus, e_0, e_plus = (mixture(1, 2 + s, phases)[0]
                            for s in (-step, 0, step))
    return (e_0 - e_minus) / step, (e_plus - e_0) / step


def region_exists(host_energy, competitors):
    """Can the host line satisfy the inequalities of all competitors?"""
    rows = [c[:2] for c in competitors.values()]
    rhs = [c[2] for c in competitors.values()]
    res = linprog([0, 0], A_ub=rows, b_ub=rhs, A_eq=[[1, 2]],
                  b_eq=[host_energy], bounds=[(-50, 50)] * 2, method="highs")
    assert res.status in (0, 2)
    return res.status == 0


# ---------------- windows with elemental competitors ----------------
only_mono = {**ELEMENTS, "mono": (1, 2, H_mono)}
only_bulk = {**ELEMENTS, "bulk": (1, 2, H_bulk)}
mono_lo, mono_hi = mu_x_limits(only_mono)
bulk_lo, bulk_hi = mu_x_limits(only_bulk)
width_mono, width_bulk = mono_hi - mono_lo, bulk_hi - bulk_lo
assert abs(width_mono - (abs(H_bulk) - E_b) / 2) < 1e-6
assert abs((width_bulk - width_mono) - E_b / 2) < 1e-6
assert abs(mono_hi) < 1e-6
assert region_exists(H_mono, ELEMENTS)
assert not region_exists(H_bulk + 1.1 * abs(H_bulk), ELEMENTS)


def mu_m_width(phases):
    """Width in mu_M from one-sided derivatives in the number of M atoms."""
    step = 0.01
    e = [mixture(1 + s, 2, phases)[0] for s in (-step, 0, step)]
    return (e[2] - e[1]) / step - (e[1] - e[0]) / step


metal_mono, metal_bulk = mu_m_width(only_mono), mu_m_width(only_bulk)
assert abs((metal_bulk - metal_mono) - E_b) < 1e-6

# ---------------- bulk as competitor: empty region ----------------
with_bulk = {**only_mono, "bulk": (1, 2, H_bulk)}
ratios = np.linspace(0.2, 6.0, 59)
largest_with_bulk = max(mixture(1, r, with_bulk)[1]["mono"] for r in ratios)
smallest_without = min(mixture(1, r, only_mono)[1]["mono"] for r in ratios)
assert largest_with_bulk < 1e-8 and smallest_without > 0.09
assert not region_exists(H_mono, only_bulk)
# Control: if layers repelled each other, the monolayer would beat bulk MX2 and
# have a region when only bulk MX2 and the elements compete with it.
assert region_exists(H_bulk - E_b, only_bulk)

# ---------------- a metal-richer compound as competitor ----------------
H_m2x3 = -3.0                               # invented, eV per M2X3
lo_mono_23, _ = mu_x_limits({**only_mono, "M2X3": (2, 3, H_m2x3)})
lo_bulk_23, _ = mu_x_limits({**only_bulk, "M2X3": (2, 3, H_m2x3)})
assert abs(lo_mono_23 - (2 * H_mono - H_m2x3)) < 1e-6
assert abs((lo_mono_23 - lo_bulk_23) - 2 * E_b) < 1e-6

# ---------------- films of N layers, attraction u_n = u_1/n^4 ----------------
u_1 = E_b / zeta(4)


def stack_energy(n_layers):
    """Explicit sum over all pairs of layers."""
    i, j = np.triu_indices(n_layers, 1)
    return -np.sum(u_1 / (j - i).astype(float)**4)


bulk_per_layer = stack_energy(400) - stack_energy(399)
assert abs(bulk_per_layer + E_b) < 1e-7     # tail of the sum is below 1e-8
film_excess = {}
for n in (1, 2, 5, 10, 50):
    film_excess[n] = stack_energy(n) / n - bulk_per_layer
    k = np.arange(1, n)
    formula = (np.sum(u_1 / k**3.0) + n * u_1 * zeta(4, n)) / n
    assert abs(film_excess[n] - formula) < 1e-7
    assert film_excess[n] > 0
    assert not region_exists(H_bulk + film_excess[n], only_bulk)
cleavage = u_1 * zeta(3)
assert abs(50 * film_excess[50] / cleavage - 1) < 1e-3

# ---------------- substrate adhesion ----------------
for factor, expected in ((0.9, 0.0), (1.1, 0.3)):
    supported = {**with_bulk, "supported": (1, 2, H_mono - factor * E_b)}
    amount = mixture(1, 2, supported, {"supported": 0.3})[1]["supported"]
    assert abs(amount - expected) < 1e-8

# ---------------- X2 pressure needed above bulk equilibrium ----------------
pressure_factor = np.exp(E_b / (KB * T))


def gas_mu(n_molecules, log_q=40.0):
    """mu = F(N+1)-F(N) of an ideal gas, F = -kT ln(q^N/N!), fixed volume."""
    def free(n):
        return -KB * T * (n * log_q - gammaln(n + 1))
    return free(n_molecules + 1) - free(n_molecules)


n_low = 100000
n_high = round(n_low * pressure_factor)
assert abs(gas_mu(n_high) - gas_mu(n_low) - E_b) < 1e-5

# ---------------- X vacancy at the X-poor limit ----------------
vacancy_shift = mono_lo - bulk_lo
vacancy_ratio = np.exp(-vacancy_shift / (KB * T))
assert abs(vacancy_shift - E_b / 2) < 1e-6

# ---------------- neglected effect 1: softer vibrations of free layers -------
c33, c44, spacing = 50e9, 18e9, 0.65e-9     # Pa, Pa, m (rough)
kappa_eV, stiff_L, stiff_T = 10.0, 120.0, 50.0   # eV, N/m, N/m (rough)
kappa = kappa_eV * EV
area_si = area * 1e-18
mass_density = (183.84 + 2 * 78.97) * const.atomic_mass / area_si
q_debye = np.sqrt(4 * np.pi / area_si)


def vib_shift(temp, stiffness, power, spring, q_max):
    """Vibrational free energy of one branch, free layer minus bulk, eV per f.u.

    Rough continuum model: the power law in q is used up to q_max, and the
    interlayer shear that bending produces is left out.
    """
    x, w = np.polynomial.legendre.leggauss(400)
    s, w = (x + 1) / 2, w / 2
    q, dq = q_max * s**2, 2 * q_max * s * w
    phase = (np.arange(400) + 0.5) * np.pi / 400
    own = stiffness * q**power
    inter = 2 * spring * (1 - np.cos(phase))
    kt = const.k * temp

    def osc(omega):
        e = const.hbar * omega
        return e / 2 + kt * np.log(-np.expm1(-e / kt))

    free = osc(np.sqrt(own / mass_density))
    stacked = osc(np.sqrt((own[:, None] + inter) / mass_density)).mean(axis=1)
    return area_si * np.sum(q * dq * (free - stacked)) / (2 * np.pi) / EV


C_z, C_s = c33 / spacing, c44 / spacing
flex_formula = -KB * T * area_si * np.sqrt(C_z / kappa) / (2 * np.pi)
# The closed form is the classical, large-cutoff limit: test it there.
T_hot = 1e5
flex_hot = vib_shift(T_hot, kappa, 4, C_z, 10 * q_debye)
assert abs(flex_hot / (flex_formula * T_hot / T) - 1) < 3e-3


def total_shift(temp):
    return (vib_shift(temp, kappa, 4, C_z, q_debye)
            + vib_shift(temp, stiff_L, 2, C_s, q_debye)
            + vib_shift(temp, stiff_T, 2, C_s, q_debye))


flex_T = vib_shift(T, kappa, 4, C_z, q_debye)
shift_T, shift_300 = total_shift(T), total_shift(300.0)
T_cancel = T * E_b / abs(shift_T)
assert shift_T < 0 and abs(shift_T) < 0.2 * E_b

# ---------------- neglected effect 2: entropy of molten X ----------------
melt_entropy, T_melt = 1.5, 490.0           # k_B per atom, K (rough)
melt_shift = 2 * melt_entropy * KB * (T - T_melt)
hot_mono = {**ELEMENTS, "mono": (1, 2, H_mono + melt_shift)}
hot_bulk = {**ELEMENTS, "bulk": (1, 2, H_bulk + melt_shift)}
hot_lo, hot_hi = mu_x_limits(hot_mono)
hot_bulk_lo, _ = mu_x_limits(hot_bulk)
assert abs((hot_lo - hot_bulk_lo) - E_b / 2) < 1e-6
assert not region_exists(H_mono + melt_shift, hot_bulk)

# ---------------- printed numbers ----------------
print("INPUTS (rough, regime of WSe2)")
print(f"bulk formation energy          {H_bulk:.2f} eV/f.u.")
print(f"interlayer binding per area    {binding_area:.2f} eV/nm^2")
print(f"lattice constant               {a_lat:.2f} nm")
print(f"temperature                    {T:.0f} K")
print(f"kT                             {KB*T:.4f} eV")
print("ENERGIES")
print(f"area per formula unit          {area:.4f} nm^2")
print(f"interlayer binding E_b         {E_b:.4f} eV/f.u.")
print(f"monolayer formation energy     {H_mono:.4f} eV/f.u.")
print("WINDOWS, ELEMENTAL COMPETITORS ONLY")
print(f"bulk: lowest mu_Se             {bulk_lo:.4f} eV")
print(f"monolayer: lowest mu_Se        {mono_lo:.4f} eV")
print(f"mu_Se width, bulk              {width_bulk:.4f} eV")
print(f"mu_Se width, monolayer         {width_mono:.4f} eV")
print(f"mu_Se narrowing                {width_bulk-width_mono:.4f} eV")
print(f"relative narrowing             {100*(1-width_mono/width_bulk):.1f} %")
print(f"mu_W width, bulk               {metal_bulk:.4f} eV")
print(f"mu_W width, monolayer          {metal_mono:.4f} eV")
for b in (1.5, 2.5):
    lo, hi = mu_x_limits({**ELEMENTS, "mono": (1, 2, H_bulk + b * area)})
    print(f"mu_Se width at {b:.1f} eV/nm^2     {hi-lo:.4f} eV")
print("BULK AS COMPETITOR")
print(f"compositions scanned           {len(ratios)} (Se/W "
      f"{ratios[0]:.1f} to {ratios[-1]:.1f})")
print(f"largest monolayer amount       {abs(largest_with_bulk):.1e} f.u. per W")
print(f"smallest amount without bulk   {smallest_without:.2f} f.u. per W")
print("INVENTED M2X3 COMPETITOR")
print(f"its formation energy           {H_m2x3:.2f} eV per M2X3")
print(f"lowest mu_X, bulk host         {lo_bulk_23:.4f} eV")
print(f"lowest mu_X, monolayer host    {lo_mono_23:.4f} eV")
print(f"shift of this limit            {lo_mono_23-lo_bulk_23:.4f} eV")
print("FILMS OF N LAYERS, EXCESS OVER BULK")
for n, value in film_excess.items():
    print(f"N = {n:<3d}                        {1000*value:.1f} meV/f.u.")
print(f"cleavage energy / E_b          {cleavage/E_b:.3f}")
print("CONSEQUENCES")
print(f"Se2 pressure factor            {pressure_factor:.1f}")
print(f"Se vacancy energy shift        {vacancy_shift:.4f} eV")
print(f"Se vacancy density factor      {vacancy_ratio:.3f}")
print("NEGLECTED EFFECTS")
print(f"c33, c44 (rough)               {c33/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"layer spacing (rough)          {spacing*1e9:.2f} nm")
print(f"bending rigidity (rough)       {kappa_eV:.0f} eV")
print(f"in-plane stiffness L, T        {stiff_L:.0f}, {stiff_T:.0f} N/m")
print(f"flexural shift, closed form    {1000*flex_formula:.2f} meV/f.u.")
print(f"flexural shift, quantum sum    {1000*flex_T:.2f} meV/f.u.")
print(f"all three branches, {T:.0f} K      {1000*shift_T:.2f} meV/f.u.")
print(f"all three branches, 300 K      {1000*shift_300:.2f} meV/f.u.")
print(f"extrapolated T cancelling E_b  {T_cancel:.0f} K")
print(f"Se melting: entropy, T (rough) {melt_entropy:.1f} k_B/atom, "
      f"{T_melt:.0f} K")
print(f"molten-Se shift of both lines  {melt_shift:.3f} eV/f.u.")
print(f"monolayer width with this      {hot_hi-hot_lo:.3f} eV")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough, regime of WSe2)
bulk formation energy          -1.90 eV/f.u.
interlayer binding per area    2.00 eV/nm^2
lattice constant               0.33 nm
temperature                    900 K
kT                             0.0776 eV
ENERGIES
area per formula unit          0.0943 nm^2
interlayer binding E_b         0.1886 eV/f.u.
monolayer formation energy     -1.7114 eV/f.u.
WINDOWS, ELEMENTAL COMPETITORS ONLY
bulk: lowest mu_Se             -0.9500 eV
monolayer: lowest mu_Se        -0.8557 eV
mu_Se width, bulk              0.9500 eV
mu_Se width, monolayer         0.8557 eV
mu_Se narrowing                0.0943 eV
relative narrowing             9.9 %
mu_W width, bulk               1.9000 eV
mu_W width, monolayer          1.7114 eV
mu_Se width at 1.5 eV/nm^2     0.8793 eV
mu_Se width at 2.5 eV/nm^2     0.8321 eV
BULK AS COMPETITOR
compositions scanned           59 (Se/W 0.2 to 6.0)
largest monolayer amount       0.0e+00 f.u. per W
smallest amount without bulk   0.10 f.u. per W
INVENTED M2X3 COMPETITOR
its formation energy           -3.00 eV per M2X3
lowest mu_X, bulk host         -0.8000 eV
lowest mu_X, monolayer host    -0.4228 eV
shift of this limit            0.3772 eV
FILMS OF N LAYERS, EXCESS OVER BULK
N = 1                          188.6 meV/f.u.
N = 2                          101.5 meV/f.u.
N = 5                          41.7 meV/f.u.
N = 10                         20.9 meV/f.u.
N = 50                         4.2 meV/f.u.
cleavage energy / E_b          1.111
CONSEQUENCES
Se2 pressure factor            11.4
Se vacancy energy shift        0.0943 eV
Se vacancy density factor      0.296
NEGLECTED EFFECTS
c33, c44 (rough)               50, 18 GPa
layer spacing (rough)          0.65 nm
bending rigidity (rough)       10 eV
in-plane stiffness L, T        120, 50 N/m
flexural shift, closed form    -8.07 meV/f.u.
flexural shift, quantum sum    -7.86 meV/f.u.
all three branches, 900 K      -10.49 meV/f.u.
all three branches, 300 K      -3.52 meV/f.u.
extrapolated T cancelling E_b  16181 K
Se melting: entropy, T (rough) 1.5 k_B/atom, 490 K
molten-Se shift of both lines  0.106 eV/f.u.
monolayer width with this      0.803 eV
finished without a failed check
```
